# Verlet step and plane-wave cutoff in ultrasoft Car-Parrinello dynamics: test program

```python
"""Largest stable Verlet step in Car-Parrinello dynamics.

Result under test: dt_max = 2/omega_max, with
    mu*omega_max^2 = f*(E_cut + Delta),  Delta/E_cut -> 0 as E_cut grows,
so dt_max is close to 2*sqrt(mu/(f*E_cut)) at high cutoff.
mu: fictitious mass (eV fs^2); f: occupation; E_cut: plane-wave cutoff (eV).
Lagrangian: mu*sum|dc/dt|^2 - E(c), constraint c^T S c = 1.
Model: 1D periodic box, two doubly occupied orbitals, overlap
S = 1 + q|b><b|, and interaction U*n^2/2 of a weighted density n that
includes the augmentation charge. The potential is even, so all
plane-wave matrices are real. Units: eV, angstrom, fs.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh, null_space, solve_sylvester, block_diag
from scipy.optimize import brentq

RY = const.physical_constants["Rydberg constant times hc in eV"][0]
AU_TIME = const.physical_constants["atomic unit of time"][0] * 1e15
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2

MU = 6.0            # eV fs^2
F = 2.0             # electrons per orbital
NORB = 2
BOX = 16.0          # angstrom
DEPTH = 40.0        # eV, Gaussian well
WIDTH = 1.0         # angstrom, Gaussian well and density weight
PROJ_WIDTH = 0.5    # angstrom, projector
D_NL = -5.0         # eV, nonlocal strength
Q_AUG = 0.3         # augmentation charge
U_INT = 3.0         # eV, density interaction
E_PRE = 50.0        # eV, threshold of the G-dependent mass
ION_PERIOD = 10.0   # fs, chosen ionic vibration period


def ground_state(cut_ry, q):
    """Self-consistent ground state in the plane-wave basis."""
    cut = cut_ry * RY
    nmax = int(np.floor(np.sqrt(cut / H2M) * BOX / (2 * np.pi)))
    G = 2 * np.pi / BOX * np.arange(-nmax, nmax + 1)
    T = H2M * G**2
    dG = G[:, None] - G[None, :]
    g = WIDTH * np.sqrt(2 * np.pi) / BOX * np.exp(-(WIDTH * dG)**2 / 2)
    b = ((np.pi * PROJ_WIDTH**2)**-0.25 * PROJ_WIDTH
         * np.sqrt(2 * np.pi / BOX) * np.exp(-(PROJ_WIDTH * G)**2 / 2))
    bb = np.outer(b, b)
    S = np.eye(len(G)) + q * bb
    h = np.diag(T) - DEPTH * g + D_NL * bb
    R = g + q * (b @ g @ b) * bb

    def solve(n):
        e, v = eigh(h + U_INT * n * R, S)
        c = v[:, :NORB]
        return e, c, F * np.sum(c * (R @ c))

    n = brentq(lambda x: solve(x)[2] - x, 0.0, F * NORB, xtol=1e-13)
    e, c, n_out = solve(n)
    assert abs(n_out - n) < 1e-9
    v_mean = (-DEPTH + U_INT * n) * g[0, 0]
    return SimpleNamespace(cut=cut, T=T, S=S, h=h, R=R, e=e, c=c, n=n,
                           H=h + U_INT * n * R, v_mean=v_mean)


def normal_modes(m):
    """Stiffness mu*omega^2 (eV) of all modes allowed by the constraint."""
    K = block_diag(*[F * (m.H - m.e[i] * m.S) for i in range(NORB)])
    response = (m.R @ m.c).T.ravel()
    K += 2 * U_INT * F**2 * np.outer(response, response)
    Sc = m.S @ m.c
    rows = []
    for i in range(NORB):
        for j in range(i, NORB):
            row = np.zeros((NORB, len(m.T)))
            row[i] += Sc[:, j]
            row[j] += Sc[:, i]
            rows.append(row.ravel())
    Z = null_space(np.array(rows))
    Kt = Z.T @ K @ Z
    k, modes = eigh((Kt + Kt.T) / 2)
    m.k = k
    m.top = (Z @ modes[:, -1]).reshape(NORB, -1).T
    m.dt = 2 * np.sqrt(MU / k[-1])
    mass = np.tile(MU * np.maximum(1.0, m.T / E_PRE), NORB)
    Mt = Z.T @ (mass[:, None] * Z)
    m.dt_pre = 2 / np.sqrt(eigvalsh((Kt + Kt.T) / 2, (Mt + Mt.T) / 2)[-1])
    return m


def orthonormalize(c, S):
    w, v = eigh(c.T @ S @ c)
    return c @ (v / np.sqrt(w)) @ v.T


def energy(m, c):
    n = F * np.sum(c * (m.R @ c))
    return F * np.sum(c * (m.h @ c)) + U_INT * n**2 / 2


def verlet_growth(m, dt, mu, steps):
    """Largest deviation from the ground state over the initial one."""
    rng = np.random.default_rng(7)
    kick = rng.normal(size=m.c.shape)
    c = orthonormalize(m.c + 1e-6 * kick / np.linalg.norm(kick), m.S)
    old = c.copy()
    start = np.linalg.norm(c - m.c)
    largest = start
    one = np.eye(NORB)
    for _ in range(steps):
        n = F * np.sum(c * (m.R @ c))
        Hc = m.h @ c + U_INT * n * (m.R @ c)
        Sc = m.S @ c
        lam = c.T @ Hc
        lam = (lam + lam.T) / 2
        trial = 2 * c - old - dt**2 * F / mu * (Hc - Sc @ lam)
        SSc = m.S @ Sc
        A = trial.T @ m.S @ trial
        B = trial.T @ SSc
        C = Sc.T @ SSc
        X = np.zeros((NORB, NORB))
        for _ in range(4):
            X = solve_sylvester(B, B.T, one - A - X @ C @ X)
        old, c = c, trial + Sc @ X
        largest = max(largest, np.linalg.norm(c - m.c))
        if largest > 1e4 * start:
            return largest / start
    assert np.max(np.abs(c.T @ m.S @ c - one)) < 1e-9
    return largest / start


cutoffs = [25, 80, 100, 320, 400]
us = {x: normal_modes(ground_state(x, Q_AUG)) for x in cutoffs}
nc = {x: normal_modes(ground_state(x, 0.0)) for x in (25, 80)}
estimate = {x: 2 * np.sqrt(MU / (F * x * RY)) for x in cutoffs}
delta = {x: us[x].k[-1] / F - us[x].cut for x in cutoffs}

# Stiffness of the top mode against finite differences of the energy.
step = 1e-3
fd_stiffness = {}
for x in (25, 80):
    m = us[x]
    e0 = energy(m, m.c)
    ep = energy(m, orthonormalize(m.c + step * m.top, m.S))
    em = energy(m, orthonormalize(m.c - step * m.top, m.S))
    fd_stiffness[x] = (ep + em - 2 * e0) / (2 * step**2)
    assert abs(fd_stiffness[x] / m.k[-1] - 1) < 1e-3

# Bounds on the top stiffness; the range of W hardly depends on the cutoff.
w_range = {}
for x in cutoffs:
    m = us[x]
    w = eigvalsh(m.H - np.diag(m.T) - m.e[0] * m.S)
    w_range[x] = (w[0], w[-1])
    response_bound = 2 * U_INT * F * np.sum((m.R @ m.c)**2)
    top = m.k[-1] / F
    assert np.sort(m.T)[-1 - NORB] + w[0] <= top
    assert top <= m.T.max() + w[-1] + response_bound
    assert abs(top - (m.T.max() + m.v_mean - m.e[0])) < 3.0
    assert abs(m.k[0]) < 1e-6 and m.k[1] > 0.1
for side in (0, 1):
    assert abs(w_range[25][side] - w_range[400][side]) < 1.5

# Nonlinear constrained dynamics on both sides of the predicted limit.
growth = {}
for x, mu in ((25, MU), (80, MU), (25, 3 * MU)):
    limit = 2 * np.sqrt(mu / us[x].k[-1])
    below = verlet_growth(us[x], 0.995 * limit, mu, 2000)
    above = verlet_growth(us[x], 1.005 * limit, mu, 600)
    growth[x, mu] = (below, above)
    assert below < 100 and above > 1e4

# Approach to the square-root law: a fourfold cutoff should halve the step.
ratio_low = us[25].dt / us[100].dt
ratio_high = us[100].dt / us[400].dt
assert abs(ratio_high - 2) < abs(ratio_low - 2) < 0.1

# Gain from 80 to 25 Ry, and what does and does not cause it.
gain_estimate = np.sqrt(80 / 25)
gain_us = us[25].dt / us[80].dt
gain_mixed = us[25].dt / nc[80].dt
gain_pre = us[25].dt_pre / us[80].dt_pre
assert abs(gain_us / gain_estimate - 1) < 0.05
assert abs(gain_mixed / gain_estimate - 1) < 0.05
assert abs(gain_pre - 1) < 0.05
for x in (25, 80):
    assert abs(us[x].dt / nc[x].dt - 1) < 0.03
slow = {x: np.sqrt(us[x].k[1] / MU) for x in (25, 80)}
assert abs(slow[25] / slow[80] - 1) < 1e-3

print(f"fictitious mass mu = {MU:.1f} eV fs^2; occupation f = {F:.0f}")
print(f"box = {BOX:.1f} A; well depth = {DEPTH:.1f} eV; width = {WIDTH:.1f} A")
print(f"projector width = {PROJ_WIDTH:.1f} A; strength = {D_NL:.1f} eV")
print(f"augmentation q = {Q_AUG:.1f}; interaction U = {U_INT:.1f} eV")
for x in (25, 80):
    m = us[x]
    print(f"--- cutoff {x} Ry = {m.cut:.2f} eV, ultrasoft model ---")
    print(f"plane waves = {len(m.T)}; top kinetic energy = {m.T.max():.2f} eV")
    print(f"lowest three levels = {m.e[0]:.3f}, {m.e[1]:.3f}, {m.e[2]:.3f} eV")
    print(f"weighted density n = {m.n:.4f}; mean potential = {m.v_mean:.3f} eV")
    print(f"range of W = {w_range[x][0]:.2f} to {w_range[x][1]:.2f} eV")
    print(f"top stiffness mu*omega^2 = {m.k[-1]:.2f} eV")
    print(f"same from energy differences = {fd_stiffness[x]:.2f} eV")
    print(f"shift Delta = {delta[x]:.2f} eV")
    print(f"omega_max = {np.sqrt(m.k[-1] / MU):.3f} rad/fs")
    print(f"slowest electronic mode = {slow[x]:.4f} rad/fs")
    print(f"estimated dt_max = {estimate[x]:.4f} fs"
          f" = {estimate[x] / AU_TIME:.3f} a.u.")
    print(f"model dt_max = {m.dt:.4f} fs = {m.dt / AU_TIME:.3f} a.u.")
    print(f"model dt_max with S = 1: {nc[x].dt:.4f} fs")
    print(f"deviation growth at 0.995 dt_max = {growth[x, MU][0]:.2f}"
          " (2000 steps)")
    print(f"deviation growth at 1.005 dt_max = {growth[x, MU][1]:.1e}"
          " (run stopped)")
    print(f"steps per ps at estimated limit = {1000 / estimate[x]:.0f}")
print("--- scaling and gain ---")
print(f"dt ratio, 25 to 100 Ry = {ratio_low:.4f}")
print(f"dt ratio, 100 to 400 Ry = {ratio_high:.4f}")
print(f"estimated gain, 80 to 25 Ry = {gain_estimate:.4f}")
print(f"ultrasoft model gain = {gain_us:.4f}")
print(f"gain, S = 1 at 80 Ry to ultrasoft at 25 Ry = {gain_mixed:.4f}")
print(f"mass reduction factor at fixed dt (estimate) = {80 / 25:.2f}")
print(f"G-dependent mass threshold = {E_PRE:.1f} eV; gain = {gain_pre:.4f}")
print(f"ion period = {ION_PERIOD:.1f} fs; ion Verlet limit ="
      f" {ION_PERIOD / np.pi:.3f} fs")
print("verified")
```

Output:

```
fictitious mass mu = 6.0 eV fs^2; occupation f = 2
box = 16.0 A; well depth = 40.0 eV; width = 1.0 A
projector width = 0.5 A; strength = -5.0 eV
augmentation q = 0.3; interaction U = 3.0 eV
--- cutoff 25 Ry = 340.14 eV, ultrasoft model ---
plane waves = 49; top kinetic energy = 338.43 eV
lowest three levels = -20.667, -11.735, -3.206 eV
weighted density n = 3.0019; mean potential = -4.856 eV
range of W = -8.90 to 20.67 eV
top stiffness mu*omega^2 = 710.28 eV
same from energy differences = 710.28 eV
shift Delta = 15.00 eV
omega_max = 10.880 rad/fs
slowest electronic mode = 1.6996 rad/fs
estimated dt_max = 0.1878 fs = 7.765 a.u.
model dt_max = 0.1838 fs = 7.599 a.u.
model dt_max with S = 1: 0.1818 fs
deviation growth at 0.995 dt_max = 1.87 (2000 steps)
deviation growth at 1.005 dt_max = 1.2e+04 (run stopped)
steps per ps at estimated limit = 5324
--- cutoff 80 Ry = 1088.46 eV, ultrasoft model ---
plane waves = 87; top kinetic energy = 1086.37 eV
lowest three levels = -20.667, -11.735, -3.206 eV
weighted density n = 3.0019; mean potential = -4.856 eV
range of W = -9.84 to 20.67 eV
top stiffness mu*omega^2 = 2205.44 eV
same from energy differences = 2205.44 eV
shift Delta = 14.27 eV
omega_max = 19.172 rad/fs
slowest electronic mode = 1.6996 rad/fs
estimated dt_max = 0.1050 fs = 4.341 a.u.
model dt_max = 0.1043 fs = 4.313 a.u.
model dt_max with S = 1: 0.1039 fs
deviation growth at 0.995 dt_max = 1.26 (2000 steps)
deviation growth at 1.005 dt_max = 1.0e+04 (run stopped)
steps per ps at estimated limit = 9524
--- scaling and gain ---
dt ratio, 25 to 100 Ry = 1.9641
dt ratio, 100 to 400 Ry = 1.9910
estimated gain, 80 to 25 Ry = 1.7889
ultrasoft model gain = 1.7621
gain, S = 1 at 80 Ry to ultrasoft at 25 Ry = 1.7684
mass reduction factor at fixed dt (estimate) = 3.20
G-dependent mass threshold = 50.0 eV; gain = 1.0000
ion period = 10.0 fs; ion Verlet limit = 3.183 fs
verified
```
